MAXIMUM EFFICIENCY OF A THERMOELECTRIC GENERATOR

Student: A generator delivers its greatest power when the load resistance equals the internal resistance. Why should the load for greatest efficiency be a different one?

Lecturer: Because efficiency is power divided by heat drawn from the hot side, and that heat also depends on the load. We need both quantities as functions of the load, so we begin with the premises.

One leg of uniform material has length L and cross-section A. Its hot end, at x = 0, is held at T_h. Its cold end, at x = L, is held at T_c, with 0 < T_c < T_h. I write ΔT = T_h − T_c. The Seebeck coefficient S, the resistivity ρ and the thermal conductivity κ do not depend on temperature or position; S is nonzero, ρ and κ are positive. The state is steady, and charge and heat flow along x alone, with no loss through the sides. The contacts add neither electrical nor thermal resistance.

Student: A single leg is no closed circuit. What carries the current back?

Lecturer: For now, idealised leads with zero Seebeck coefficient, zero resistance and zero thermal conductivity. They connect the ends of the leg to the load and carry no heat. I shall replace them by a second leg once we have the result.

Let φ be the electrochemical potential per unit charge, so that a voltage is a difference of φ. Define E = −dφ/dx, and let the current density j be positive towards the cold end. The linear transport laws are

(1) E = ρj + S dT/dx
(2) q = STj − κ dT/dx

where q is the heat flux towards the cold end. The same S stands in both laws because the Peltier coefficient is ST, by the Kelvin relation, which applies here in the absence of a magnetic field.

Student: Where does Joule heating enter? Neither law contains a term in j².

Lecturer: It follows from energy conservation. The total energy flux is q + φj. In the steady state this flux and j are both independent of x. Differentiating gives

dq/dx = −j dφ/dx = jE = ρj² + Sj dT/dx.

Differentiating (2) with constant S and κ gives

dq/dx = Sj dT/dx − κ d²T/dx².

The terms in Sj dT/dx cancel, and what remains is

(3) −κ d²T/dx² = ρj².

Integrating twice and imposing the two end temperatures, we obtain

(4) T(x) = T_h − ΔT x/L + (ρj²/2κ) x(L − x).

The last term vanishes at both ends, and its second derivative is −ρj²/κ, as (3) demands.

Student: The ends are at different temperatures. Does more of the Joule heat leave through the cold end?

Lecturer: No, it divides equally. Equation (3) is linear in T, so the profile is a straight line plus a parabola, and the parabola is symmetric about the middle of the leg. The slopes at the ends are

dT/dx at x = 0: −ΔT/L + ρj²L/(2κ)
dT/dx at x = L: −ΔT/L − ρj²L/(2κ).

Now introduce the current I = jA, the internal resistance R = ρL/A and the thermal conductance Λ = κA/L. Multiplying (2) by A at each end gives the heat flows

(5) Q_h = S T_h I + ΛΔT − ½I²R
(6) Q_c = S T_c I + ΛΔT + ½I²R.

Half of the Joule heat reduces the heat that enters at the hot end, and the other half adds to the heat that leaves at the cold end.

Student: Is Q_h really what the hot reservoir supplies? There is a Peltier effect at the junction too.

Lecturer: That effect is the term S T_h I. Apply energy conservation to the hot junction. The lead brings in the energy φI and no heat, the reservoir supplies heat, and the leg carries away Aq(0) + φI. Since φ is continuous at the ideal contact, the terms φI cancel. The reservoir therefore supplies Aq(0), which is Q_h.

For the voltage, integrate (1) along the leg:

V = φ(L) − φ(0) = −∫E dx = SΔT − IR.

The integral runs from 0 to L. The current leaves the leg at the cold end, passes through the load and returns to the hot end, so V = I R_L. Hence

(7) I = SΔT/(R + R_L).

Student: You have assumed a resistor as the load. Could a cleverer device do better?

Lecturer: Not in the steady state within these premises. Delivering power means VI > 0, so the ratio V/I is positive. Call that ratio R_L, and (7) describes the operating point whatever the device is. Scanning all positive R_L covers every steady generating state.

Define the load ratio m = R_L/R. The delivered power is

(8) P = I²R_L = (S²ΔT²/R) m/(1 + m)².

Subtracting (6) from (5) gives Q_h − Q_c = SΔT I − I²R = VI, which is the same power. The first law is satisfied.

Student: Then let me maximise P first. The factor to study is m/(1 + m)².

Lecturer: Write it as

m/(1 + m)² = 1/4 − (1 − m)²/[4(1 + m)²].

The subtracted term is never negative, and for positive m it vanishes at m = 1 alone. Maximum power therefore occurs at R_L = R, with

(9) P_max = S²ΔT²/(4R).

Student: If P is greatest there, why is P/Q_h not greatest there as well?

Lecturer: Insert (7) into (5) and differentiate with respect to m:

dQ_h/dm = −[S²ΔT/(R(1 + m)²)] [T_h − ΔT/(1 + m)].

The second bracket is positive, because ΔT < T_h and 1 + m > 1. So Q_h falls as the load resistance rises. At m = 1 the power is stationary while the heat drawn is still falling. A slightly larger load resistance therefore raises P/Q_h.

Student: That gives the direction. How far should I go?

Lecturer: Form the efficiency η = P/Q_h from (5), (7) and (8):

η = [S²ΔT² m/(R(1 + m)²)] / [S²T_hΔT/(R(1 + m)) + ΛΔT − S²ΔT²/(2R(1 + m)²)].

Multiply numerator and denominator by R(1 + m)²/(S²ΔT). The middle term of the denominator becomes (1 + m)² RΛ/S². In the product RΛ = (ρL/A)(κA/L) = ρκ, the length and the cross-section cancel. With the figure of merit Z = S²/(ρκ) we have

(10) η = mΔT / [T_h(1 + m) + (1 + m)²/Z − ΔT/2].

Student: Must I now differentiate a quotient?

Lecturer: It is easier to minimise the reciprocal. Define g(m) = ΔT/η. Dividing the denominator of (10) by m and collecting powers of m gives

g(m) = T_h + 2/Z + m/Z + (T_h − ΔT/2 + 1/Z)/m.

Here T_h − ΔT/2 = (T_h + T_c)/2, which I call T_m. Define also

(11) M = √(1 + Z T_m).

Then T_m + 1/Z = M²/Z, and

g(m) = T_h + (1/Z)(2 + m + M²/m).

Now complete the square, using m + M²/m = 2M + (m − M)²/m:

(12) g(m) = T_h + 2(1 + M)/Z + (m − M)²/(mZ).

The last term is never negative and vanishes at m = M alone. So g has its minimum there. That minimum is positive, hence g is positive for every m > 0, and the smallest g means the largest η. The optimum load is

(13) R_L/R = M = √(1 + Z T_m).

Since Z and T_m are positive, M exceeds 1. This agrees with the direction we found from the slope of Q_h.

Student: Is T_m the average temperature of the leg? You called the profile a parabola, so the average should lie higher.

Lecturer: It does lie higher when current flows. Averaging (4) over the length gives T_m + ρj²L²/(12κ). What enters (11) is the arithmetic mean of the two end temperatures. It arose from T_h − ΔT/2, and the ΔT/2 came from the half of the Joule heat in (5).

Student: And the maximum efficiency itself?

Lecturer: Put m = M into (12) and eliminate Z. From (11), Z = (M² − 1)/T_m = (M − 1)(M + 1)/T_m, so

2(1 + M)/Z = 2T_m/(M − 1) = (T_h + T_c)/(M − 1).

The minimum is then

g(M) = T_h + (T_h + T_c)/(M − 1) = (M T_h + T_c)/(M − 1).

Since η_max = ΔT/g(M), dividing numerator and denominator by T_h yields

(14) η_max = (1 − T_c/T_h) (M − 1)/(M + T_c/T_h).

Student: The first factor is the Carnot efficiency. Can the second one ever spoil the second law?

Lecturer: No. Write r = T_c/T_h. Because M − 1 < M + r, the second factor is below 1 for every finite M. Its derivative with respect to M is (1 + r)/(M + r)², which is positive, so at fixed end temperatures a larger Z gives a larger η_max. As M grows without bound, the factor tends to 1 and η_max tends to the Carnot efficiency.

Student: What do I lose by choosing the matched load instead?

Lecturer: Equation (12) answers for the efficiency: g(1) exceeds g(M) by (M − 1)²/Z. Setting m = 1 in (10) gives

(15) η at R_L = R: ΔT/(T_h + T_m + 4/Z).

In the other direction, (8) and (9) give the power at the efficiency optimum:

(16) P(M)/P_max = 4M/(1 + M)².

This ratio is below 1, because (1 + M)² − 4M = (M − 1)² is positive.

Student: You still owe me a return path without magical leads through the temperature difference.

Lecturer: Take a second leg with the same dimensions, ρ and κ, but with Seebeck coefficient −S. Join the two hot ends by an ideal conductor at the uniform temperature T_h, and connect the load between the cold ends, which are both at T_c. The current I runs from hot to cold in the first leg and from cold to hot in the second. In the second leg both the Seebeck coefficient and the current change sign, so the product in the Peltier term is unchanged, and so is I².

Each leg therefore draws the heat Q_h of (5). The two voltages add to 2(SΔT − IR), and the internal resistance is 2R. With a load 2R_L the ratio m and the current are the same as before. Power and heat are both doubled, so η(m) is unchanged, and (13) and (14) hold for the pair.

Student: Let me have numbers for exhaust heat recovery with a filled skutterudite, Yb_yCo4Sb12 with y = 0.3.

Lecturer: I shall use a model leg that stands in for that material. Its transport coefficients are assumed, so the results belong to the model. The given end temperatures are T_h = 800 K on the exhaust side and T_c = 350 K on the coolant side. The assumed constants are S = -1.8 × 10⁻⁴ V/K, ρ = 8 × 10⁻⁶ Ω m and κ = 3 W/(m K). The assumed leg has length 0.5 cm and cross-section 0.1 cm².

Student: Your S is negative. Does that break the derivation?

Lecturer: No step required a positive S. By (7) the current takes the sign of S, and the efficiency contains S². First the material and the temperatures:

Z = S²/(ρκ) = 0.00135 K⁻¹
T_m = 575 K
Z T_m = 0.776
M = 1.33

The Carnot factor is 1 − T_c/T_h = 56.2 %, and the second factor of (14) is 0.188. Their product is

η_max = 10.6 %.

Student: I would like to see that efficiency come out of actual heat flows.

Lecturer: The leg has R = 0.00400 Ω and Λ = 0.00600 W/K. The load for maximum efficiency is R_L = MR = 0.00533 Ω. Equation (7) gives I = −8.68 amperes; the minus sign means that the current inside the leg runs from the cold end to the hot end. The three terms of (5) are then

S T_h I = 1.25 W
ΛΔT = 2.70 W
½I²R = 0.151 W

The first two terms minus the third give Q_h = 3.80 W. The load receives P = I²R_L = 0.402 W, and P/Q_h = 10.6 %, in agreement with (14).

Student: And with the load matched for power?

Lecturer: At R_L = R the power rises to 0.410 W, but the heat drawn rises to 3.95 W, and the efficiency is 10.4 %. For this model leg, moving from the matched load to R_L = MR lowers the power to 98.0 % of its maximum and raises the efficiency to 10.6 %.